# Estimating a varistor's breakdown voltage from its grain size: test program

```python
# Result under test: a varistor of thickness L and mean grain length d
# (mean intercept along the current) breaks down at V_B = (L/d)*V_b when
# the current runs straight through the thickness and every boundary on its
# way is active and switches at V_b. In irregular grains the current can detour
# across fewer boundaries, which can lower V_B well below this value.
# Breakdown means reaching the reference current density J_ref.
# Also tested: scatter of the boundary count, steepness of the whole chain,
# and the lowering of the onset voltage when some boundaries of a square array
# are inactive. That onset is the smallest sum of thresholds on any path, the
# limit of V_B for an infinite exponent; at exponent 40 the array reaches J_ref
# at a somewhat higher voltage.
import numpy as np
from scipy.optimize import brentq, linprog
from scipy.sparse import coo_matrix, vstack
from scipy.sparse.csgraph import dijkstra

rng = np.random.default_rng(12345)
thickness = 1.0e-3        # m
grain = 10.0e-6           # m
v_boundary = 3.0          # V
spread = 0.5              # standard deviation / mean of grain length
resistivity = 0.01        # ohm m, grain interior
j_ref = 10.0              # A/m^2
alpha = 40.0              # exponent of the boundary current law
active_fraction = 0.8

n_boundaries = thickness / grain
v_breakdown = n_boundaries * v_boundary


def count_boundaries(mean_length, n_grains=2_000_000):
    """Count boundaries in successive windows of a long random grain line."""
    shape = 1.0 / spread**2
    lengths = rng.gamma(shape, mean_length / shape, n_grains)
    window = np.floor(np.cumsum(lengths) / thickness).astype(int)
    return np.bincount(window)[:-1]     # last window is incomplete


counts = count_boundaries(grain)
counts_coarse = count_boundaries(2 * grain)
# Sampling errors of the means are below 0.05 boundary.
assert abs(counts.mean() - n_boundaries) < 0.2
assert abs(counts_coarse.mean() - n_boundaries / 2) < 0.2
# The square-root law is asymptotic; finite-length terms are below 1 percent.
scatter_formula = spread * np.sqrt(n_boundaries)
assert abs(counts.std() / scatter_formula - 1) < 0.03

# Series circuit: unequal boundaries and resistive grain interiors.
n_int = int(round(n_boundaries))
thresholds = rng.uniform(0.8, 1.2, n_int)
thresholds *= v_boundary / thresholds.mean()


def chain_current(voltage):
    """Find the common current density at a given total voltage."""
    def excess(log_ratio):
        j = j_ref * np.exp(log_ratio)
        drops = thresholds * (j / j_ref)**(1 / alpha)
        return drops.sum() + j * resistivity * thickness - voltage
    return j_ref * np.exp(brentq(excess, -20, 20, xtol=1e-12))


factors = (0.9, 1.0, 1.1)
currents = [chain_current(f * v_breakdown) for f in factors]
for f, j in zip(factors, currents):
    # The formula neglects the small drop inside the grains.
    assert abs(j / (j_ref * f**alpha) - 1) < 0.01
grain_drop = j_ref * resistivity * thickness
assert grain_drop < 1e-4 * v_breakdown


# Square array of grains; electrodes are the last two nodes.
def make_array(layers, columns, fraction):
    """Return edge ends, thresholds and the vertical boundary thresholds."""
    node = np.arange((layers + 1) * columns).reshape(layers + 1, columns)
    tiny = 1e-9      # V, stands for a threshold of zero
    vert = np.where(rng.random((layers, columns)) < fraction,
                    v_boundary, tiny)
    side = np.where(rng.random((layers + 1, columns - 1)) < fraction,
                    v_boundary, tiny)
    source, sink = node.size, node.size + 1
    start = np.concatenate([node[:-1].ravel(), node[:, :-1].ravel(),
                            np.full(columns, source), node[-1]])
    end = np.concatenate([node[1:].ravel(), node[:, 1:].ravel(),
                          node[0], np.full(columns, sink)])
    limit = np.concatenate([vert.ravel(), side.ravel(),
                            np.full(2 * columns, tiny)])
    return start, end, limit, vert


def cheapest_path(start, end, limit):
    size = max(start.max(), end.max()) + 1
    graph = coo_matrix((limit, (start, end)), shape=(size, size)).tocsr()
    return dijkstra(graph, directed=False, indices=size - 2)[size - 1]


def largest_blocked_voltage(start, end, limit):
    """Largest voltage with no boundary above its threshold."""
    size = max(start.max(), end.max()) + 1
    m = len(limit)
    rows = np.concatenate([np.arange(m), np.arange(m)])
    cols = np.concatenate([start, end])
    signs = np.concatenate([-np.ones(m), np.ones(m)])
    diff = coo_matrix((signs, (rows, cols)), shape=(m, size))
    cost = np.zeros(size)
    cost[-1] = -1.0
    bounds = [(None, None)] * size
    bounds[size - 2] = (0.0, 0.0)
    answer = linprog(cost, A_ub=vstack([diff, -diff]).tocsr(),
                     b_ub=np.concatenate([limit, limit]),
                     bounds=bounds, method="highs")
    assert answer.success
    return -answer.fun


small = make_array(25, 12, active_fraction)
v_small_path = cheapest_path(*small[:3])
v_small_blocked = largest_blocked_voltage(*small[:3])
assert abs(v_small_path - v_small_blocked) < 1e-3

full = make_array(n_int, 100, 1.1)      # every boundary active
v_full = cheapest_path(*full[:3])
assert abs(v_full - v_breakdown) < 1e-3
partial = make_array(n_int, 100, active_fraction)
v_partial = cheapest_path(*partial[:3])
v_straight = partial[3].sum(axis=0).mean()
v_straight_formula = active_fraction * v_breakdown
# Ten thousand random boundaries give a sampling error near 0.5 percent.
assert abs(v_straight / v_straight_formula - 1) < 0.025
assert v_partial < 0.95 * v_straight

print("INPUTS")
print(f"thickness: {thickness*1e3:.1f} mm")
print(f"mean grain length: {grain*1e6:.1f} micrometre")
print(f"voltage per active boundary: {v_boundary:.1f} V")
print(f"relative spread of grain length: {spread:.2f}")
print(f"grain resistivity: {resistivity:.3f} ohm m")
print(f"reference current density: {j_ref:.1f} A/m^2")
print(f"current exponent: {alpha:.0f}")
print("MAIN RESULT")
print(f"boundaries in series, L/d: {n_boundaries:.0f}")
print(f"breakdown voltage: {v_breakdown:.0f} V")
print(f"breakdown field: {v_breakdown/(thickness*1e3):.0f} V/mm")
print(f"same field: {v_breakdown/(thickness*1e2)/1e3:.1f} kV/cm")
print(f"inner boundaries, whole-grain stack: {n_boundaries-1:.0f}")
print(f"voltage, whole-grain stack: {(n_boundaries-1)*v_boundary:.0f} V")
print("RANDOM GRAIN LINES")
print(f"number of sampled lines: {len(counts)}")
print(f"mean count, simulated: {counts.mean():.2f}")
print(f"scatter of count, simulated: {counts.std():.2f}")
print(f"scatter of count, formula: {scatter_formula:.2f}")
print(f"scatter in voltage, formula: {scatter_formula*v_boundary:.0f} V")
print(f"doubled grain length: {2*grain*1e6:.1f} micrometre")
print(f"mean count, doubled grains: {counts_coarse.mean():.2f}")
print(f"voltage, doubled grains: {v_breakdown/2:.0f} V")
print("SERIES CIRCUIT")
print(f"smallest boundary threshold: {thresholds.min():.2f} V")
print(f"largest boundary threshold: {thresholds.max():.2f} V")
print(f"total drop inside grains: {grain_drop*1e3:.2f} mV")
for f, j in zip(factors, currents):
    print(f"current density at {f*v_breakdown:.0f} V: {j:.3g} A/m^2")
print("INACTIVE BOUNDARIES, SQUARE ARRAY")
print(f"active fraction: {active_fraction:.2f}")
print(f"array: {n_int} boundaries thick, 100 grains wide")
print(f"all active, cheapest path: {v_full:.0f} V")
print(f"straight-line formula: {v_straight_formula:.0f} V")
print(f"straight-line mean in array: {v_straight:.1f} V")
print(f"cheapest path in array: {v_partial:.0f} V")
print(f"small array, cheapest path: {v_small_path:.3f} V")
print(f"small array, largest blocked voltage: {v_small_blocked:.3f} V")
print("no test failed")
```

Printed output:

```
INPUTS
thickness: 1.0 mm
mean grain length: 10.0 micrometre
voltage per active boundary: 3.0 V
relative spread of grain length: 0.50
grain resistivity: 0.010 ohm m
reference current density: 10.0 A/m^2
current exponent: 40
MAIN RESULT
boundaries in series, L/d: 100
breakdown voltage: 300 V
breakdown field: 300 V/mm
same field: 3.0 kV/cm
inner boundaries, whole-grain stack: 99
voltage, whole-grain stack: 297 V
RANDOM GRAIN LINES
number of sampled lines: 20004
mean count, simulated: 99.98
scatter of count, simulated: 5.00
scatter of count, formula: 5.00
scatter in voltage, formula: 15 V
doubled grain length: 20.0 micrometre
mean count, doubled grains: 50.00
voltage, doubled grains: 150 V
SERIES CIRCUIT
smallest boundary threshold: 2.40 V
largest boundary threshold: 3.60 V
total drop inside grains: 0.10 mV
current density at 270 V: 0.148 A/m^2
current density at 300 V: 10 A/m^2
current density at 330 V: 452 A/m^2
INACTIVE BOUNDARIES, SQUARE ARRAY
active fraction: 0.80
array: 100 boundaries thick, 100 grains wide
all active, cheapest path: 300 V
straight-line formula: 240 V
straight-line mean in array: 240.5 V
cheapest path in array: 150 V
small array, cheapest path: 30.000 V
small array, largest blocked voltage: 30.000 V
no test failed
```
